# Why Anderson and Pulay mixing can converge onto energy saddle points

A mean-field calculation has converged under Anderson or Pulay mixing to an unpolarized solution, with a tiny residual. One must decide whether to accept it or spend more time on a stability test. The small residual cannot settle this, because it says that the energy is stationary and not that it is a minimum. The mixing scheme gives no warning either: near a saddle it can be attracted just as it is near a minimum. The half-filled Hubbard dimer shows why, with every quantity available in closed form.

## The model and its two solutions

Two sites are joined by a hopping $t>0$, and two electrons on one site repel with energy $U$. There is one electron of each spin, treated in collinear unrestricted Hartree–Fock. The variables are the density differences $d_\sigma=n_{1\sigma}-n_{2\sigma}$, so that $n_{1\sigma}=(1+d_\sigma)/2$ and $n_{2\sigma}=(1-d_\sigma)/2$.

For given densities, the orbital of spin $\sigma$ has amplitudes $\sqrt{(1\pm d_\sigma)/2}$. Equal signs give the lowest hopping energy, $-2t\sqrt{(1-d_\sigma^2)/4}=-t\sqrt{1-d_\sigma^2}$. The repulsion is $U(n_{1\uparrow}n_{1\downarrow}+n_{2\uparrow}n_{2\downarrow})$, in which the terms linear in $d_\sigma$ cancel. Hence

$$E=-t\sqrt{1-d_\uparrow^2}-t\sqrt{1-d_\downarrow^2}+\frac U2(1+d_\uparrow d_\downarrow).$$

Now write $d_\uparrow=c+m$ and $d_\downarrow=c-m$, where $c$ is a charge imbalance and $m$ a staggered spin. With $-t\sqrt{1-d^2}\approx -t+td^2/2$, $d_\uparrow^2+d_\downarrow^2=2c^2+2m^2$ and $d_\uparrow d_\downarrow=c^2-m^2$, the energy to second order is

$$E\approx-2t+\frac U2+\left(t+\frac U2\right)c^2+\left(t-\frac U2\right)m^2 .$$

For $U>2t$ the unpolarized point is therefore a saddle: a charge imbalance raises the energy and a staggered spin lowers it.

The self-consistency cycle takes input differences $x=(d_\uparrow,d_\downarrow)$ and returns those of the lowest orbitals. An up electron feels the site potentials $Un_{1\downarrow}$ and $Un_{2\downarrow}$, which differ by $Ud_\downarrow$. Apart from a constant, its Hamiltonian is $(Ud_\downarrow/2)\sigma_z-t\sigma_x$. In the lowest state the vector $(\langle\sigma_x\rangle,\langle\sigma_z\rangle)$ has unit length and points opposite to $(-t,\,Ud_\downarrow/2)$. Its $z$ component is the new density difference,

$$g_\uparrow=-\frac{Ud_\downarrow}{\sqrt{U^2d_\downarrow^2+4t^2}},$$

and $g_\downarrow$ follows by exchanging the spins. The residual is $f(x)=g(x)-x$.

Let $u=U/2t$. On the spin line $d_\uparrow=-d_\downarrow=m$, the output is $g=um/\sqrt{1+u^2m^2}$. Self-consistency, $g=m$, requires $m=0$ or $1+u^2m^2=u^2$. The second condition has nonzero solutions for $u>1$, namely $m=\pm m^*$ with

$$m^*=\sqrt{1-1/u^2}.$$

There $\sqrt{1-m^2}=1/u$, so $E=-2t/u+U/(2u^2)=-t/u=-2t^2/U$. The second derivative of each hopping term is $t/(1-m^2)^{3/2}=tu^3$, and the mixed derivative is $U/2=tu$. The curvatures are thus $t(u^3\pm u)$, both positive: the polarized solutions are minima.

Take $t$ as the energy unit and $U=3t$, so $u=1.5$. Then $m^*=0.745$, and the energy is $-0.667\,t$ at the minima against $-0.500\,t$ at the saddle. Diagonalizing the two-electron Hamiltonian of the same model gives $-1.000\,t$, so even the mean-field minimum lies $0.333\,t$ above the true ground state. "Minimum" here refers to the Hartree–Fock energy.

## Linear mixing feels the sign

To first order near $x=0$, $g_\uparrow\approx-ud_\downarrow$, so $f_\uparrow\approx-(d_\uparrow+ud_\downarrow)$. The energy gradient is $\partial E/\partial d_\uparrow\approx td_\uparrow+(U/2)d_\downarrow=t(d_\uparrow+ud_\downarrow)$. Therefore

$$f\approx-\frac1t\nabla E=Ax,\qquad A=-\frac1t\,\mathrm{Hess}\,E .$$

In the spin and charge directions this reads $f_m=(u-1)m$ and $f_c=-(u+1)c$. The residual points downhill in energy.

Linear mixing, $x_{k+1}=x_k+\beta f_k$, multiplies small errors at each step by

$$1+\beta(u-1)\ \text{(spin)},\qquad 1-\beta(u+1)\ \text{(charge)}.$$

For $u>1$ the spin factor exceeds one for every $\beta>0$, so damping slows the departure but does not prevent it. With $\beta=0.3$ the factors are 1.15 and 0.25. Reversing the sign, $\beta=-0.3$, gives 0.85 and 1.75: the spin error now shrinks and the charge error grows. No fixed scalar $\beta$ holds the saddle.

A start with precisely $m=c=0$ has $f=0$ and stays there; departure needs a seed. If rounding supplies $m\sim10^{-16}$, growth by 1.15 per step needs about $\ln(10^{15})/\ln1.15\approx250$ steps to reach $0.1$. A shorter symmetric run can thus look converged even under linear mixing.

For $u<1$ both eigenvalues of $A$ are negative, and linear mixing with $0<\beta<2/(1+u)$ is stable at the unpolarized point. At $U=1.5t$, a run from $m=0.1$ with $\beta=0.3$ does return to $m=0$.

## Squaring the residual removes the sign

Anderson mixing uses previous iterates to make the residual small. The function being reduced is, near a stationary point,

$$\tfrac12\|f\|^2\approx\tfrac12x^{\mathsf T}A^{\mathsf T}A\,x .$$

If $A$ is invertible, $x^{\mathsf T}A^{\mathsf T}Ax=\|Ax\|^2>0$ for every $x\ne0$. The stationary point is then a strict local minimum of $\|f\|^2$, whatever it is for the energy. In the dimer the energy curvatures at $x=0$ are $-0.5\,t$ and $2.5\,t$, while those of $\tfrac12\|f\|^2$ are $(u-1)^2=0.25$ and $(u+1)^2=6.25$. Going downhill in energy from the saddle means first going uphill in residual.

The algorithm turns this property of the objective into a step. Let the columns of $\Delta X$ and $\Delta F$ be differences between successive stored inputs and residuals. Anderson mixing chooses $\gamma$ to minimize $\|f_k-\Delta F\gamma\|$ and sets

$$x_{k+1}=\bar x+\beta\bar f,\qquad \bar x=x_k-\Delta X\gamma,\qquad \bar f=f_k-\Delta F\gamma .$$

Pulay mixing, meaning here the mixing of densities with this same residual, writes $\bar x=\sum_ic_ix_i$ and $\bar f=\sum_ic_if_i$ with $\sum_ic_i=1$. Each difference has coefficients summing to zero, so Anderson's $\bar x$ has this form. Conversely, every combination with unit sum can be written as $x_k$ plus differences. Both schemes minimize over the same set and, for independent residual differences, produce the same iterate.

Suppose the residual is affine, $f=A(x-x^*)$, in $N$ dimensions, with $A$ invertible. Then $\Delta F=A\Delta X$. Once there are $N$ independent differences, some $\gamma$ makes $\bar f$ vanish. But $\bar f=A(\bar x-x^*)$, so $\bar x=x^*$, and the next iterate is the root. No eigenvalue sign entered. The argument needs $N$ independent stored differences. With a shorter history, the usual case when there are many unknowns, it gives no guarantee: the signs can matter again, and the iteration may fail to converge to a saddle.

A four-dimensional numerical example makes the contrast plain. The eigenvalues of $A$ have sizes 0.4, 0.8, 1.2 and 1.6, with randomly chosen axes, root and starting point, and $\beta=0.3$. Over all 16 choices of signs, full-history Anderson mixing reaches the root in five steps to numerical accuracy. Linear mixing converges for one choice, all signs negative.

## The approach to the saddle, step by step

On the spin line one stored difference suffices. Let $f$ now denote the scalar residual $g-m$. The minimization gives $\gamma=f_1/(f_1-f_0)$ and $\bar f=0$, so $\beta$ no longer enters:

$$m_2=m_1-f_1\frac{m_1-m_0}{f_1-f_0}=\frac{m_0f_1-m_1f_0}{f_1-f_0}.$$

This is the secant method. Changing the sign of both residuals leaves $m_2$ unchanged.

Start at $m_0=0.1$ with $\beta=0.3$. The first step is linear and gives $m_1=0.11450$, away from the saddle. The residuals are $f_0=0.04834$ and $f_1=0.05477$, so

$$m_2=0.11450-0.05477\times\frac{0.01450}{0.00643}\approx-0.0090 .$$

The residual grew as $m$ grew, and the secant step therefore went back towards smaller $m$. The next iterates are $3.7\times10^{-4}$, $-9.8\times10^{-8}$ and $4.6\times10^{-14}$.

Their rate follows from the expansion $f=am+bm^3+\dots$, with $a=u-1$ and $b=-u^3/2$. In the numerator of $m_2$ the terms in $a$ cancel, leaving $b\,m_0m_1(m_1^2-m_0^2)$. The denominator is $a(m_1-m_0)$ to leading order. Thus, for successive errors $e_k$,

$$e_{k+1}\approx C\,e_ke_{k-1}(e_k+e_{k-1}),\qquad C=\frac ba=-\frac{u^3}{2(u-1)}=-3.375 .$$

When $|e_k|\ll|e_{k-1}|$, this becomes $e_{k+1}\approx Ce_ke_{k-1}^2$. A law $|e_{k+1}|\propto|e_k|^p$ then requires $p^2=p+2$, whose positive solution is $p=2$. The prefactor does not settle, however. With $r_k=|e_{k+1}|/e_k^2$, the recurrence gives $r_kr_{k-1}\approx|C|$, so $r_k$ alternates between two values. The last iterates give 0.70 and 4.8, with product 3.4.

Linear mixing from the same start passes through $m=0.342$ at step 10 and $0.631$ at step 20, and ends at $m^*$. Its two-component residual norm, $\sqrt2|f|$, rises from 0.068 to 0.163 before falling; the maximum of $|f|$ on the spin line lies where $1+u^2m^2=u^{2/3}$, at $m=0.371$. That rise is the residual barrier between the saddle and the minimum.

The contrast survives when both directions are disturbed. From $d_\uparrow=0.03$, $d_\downarrow=-0.01$, Anderson mixing with two stored differences brings the residual norm below $10^{-10}$ in 6 steps, at $E=-0.500\,t$. Linear mixing meets the same criterion after 146 steps, at $E=-0.667\,t$.

## Where the attraction fails

The attraction is local. On the spin line, Anderson mixing started at $m=0.2$ ends at the saddle, but from $m=0.6$ it ends at $m^*$. At $U=2t$ the spin eigenvalue of $A$ vanishes, and the argument from an invertible $A$ no longer applies.

Nor does the sign vanish from every individual step. Take an affine residual with $f_0\ne0$ and $f_0^{\mathsf T}Af_0=0$. After the first step, $f_1-f_0=\beta Af_0$ is orthogonal to $f_0$. Among the combinations $f_0+\theta(f_1-f_0)$, the squared norm is $\|f_0\|^2+\theta^2\|f_1-f_0\|^2$, smallest at $\theta=0$. Hence $\bar x=x_0$ and $x_2=x_0+\beta f_0=x_1$: an iterate is repeated without convergence. The new difference $x_2-x_1$ and its residual difference are both zero and add nothing to the minimization. As long as $x_1-x_0$ is still stored, the minimization again gives $\bar x=x_0$ and the iterate stays at $x_1$, so with full history the stall is permanent. With a limited history it ends when $x_1-x_0$ is dropped: all stored differences are then zero, $\bar x=x_1$, and an ordinary linear step follows. With one stored difference this happens at the very next step.

For the linearized dimer, $f_0=Ax_0$ turns the condition into $(u-1)^3m^2=(u+1)^3c^2$, or $|m/c|=5^{3/2}=11.2$ at $U=3t$. If the symmetric matrix $A$ is negative definite, as at the unpolarized minimum for $U<2t$, this cannot happen, since $f_0^{\mathsf T}Af_0<0$. Indefiniteness can therefore stall Anderson mixing, which is different from the steady repulsion that linear mixing feels.

## What to do with the converged solution

The missing information is the sign of the energy curvature. It can be obtained from the lowest eigenvalue of the energy Hessian, here $-0.5\,t$ in the spin direction. Alternatively, one can add a small staggered spin and continue with linear mixing at a small positive $\beta$. In the dimer the disturbance grows for $U>2t$ and decays for $U<2t$. Continuing with Anderson mixing is a poor test, because it can remove the disturbance, as it did from $m=0.1$.

Either test covers the directions it is given. A charge disturbance alone would decay here and miss the instability. At an unpolarized solution, symmetry under spin rotation gives a staggered spin along any axis the same curvature, so the collinear test covers those directions too; at a solution that is already polarized, a collinear test leaves out disturbances transverse to the spin axis.
